# Why 2×2×2 Meshes Sample 64- and 216-Atom Silicon Cells Differently: test program

```python
"""
Result under test: an m x m x m k mesh on a cubic diamond-lattice supercell of
N x N x N conventional cells samples the host exactly like an M x M x M mesh
of the conventional cell, M = m*N, with the same shift in units of a step.
Thus 2x2x2 means M = 4 for 64 atoms (N = 2) and M = 6 for 216 atoms (N = 3).

Symbols: a = conventional lattice constant; half = 0 for a Gamma-centred mesh,
1 for a half-step shift; D = band energy with one impurity minus host band
energy, same cell and mesh; n_s = electrons in the s orbital of a host atom.
Model: nearest-neighbour sp3s* tight binding, round parameters (eV) in the
rough regime of silicon, four electrons per atom, filled bands.
"""
from collections import Counter
from itertools import product
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

a_nm = 0.54
E_s, E_p, E_x = -4.0, 2.0, 6.5              # x denotes the excited s* orbital
V_ss, V_sp, V_xp, V_pps, V_ppp = -2.0, 2.5, 2.4, 2.7, -0.7
ONSITE = np.array([E_s, E_p, E_p, E_p, E_x])
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])  # a/4


def hop_block(bond):
    """Two-centre hopping from sublattice A to B; orbitals s, x, y, z, s*."""
    c = bond / np.sqrt(3.0)
    T = np.zeros((5, 5))
    T[0, 0] = V_ss
    T[0, 1:4], T[1:4, 0] = c * V_sp, -c * V_sp
    T[4, 1:4], T[1:4, 4] = c * V_xp, -c * V_xp
    T[1:4, 1:4] = np.outer(c, c) * (V_pps - V_ppp) + np.eye(3) * V_ppp
    return T


HOPS = [hop_block(b) for b in BONDS]


def supercell_matrix(N, t, m, s_shift=0.0, potential=0.0, stretch=1.0):
    """Matrix at fractional k = t/(2m); atom 0 may be an impurity."""
    L = 4 * N
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    A = [tuple(4 * np.array(c) + np.array(f))
         for c in product(range(N), repeat=3) for f in fcc]
    nA = len(A)
    B_index = {tuple((np.array(p) + 1) % L): nA + i for i, p in enumerate(A)}
    is_real = all(x % m == 0 for x in t)
    H = np.zeros((10 * nA, 10 * nA), dtype=float if is_real else complex)
    for i, p in enumerate(A):
        for bond, T in zip(BONDS, HOPS):
            q = np.array(p) + bond
            j = B_index[tuple(q % L)]
            phase = np.exp(1j * np.pi * np.dot(t, q // L) / m)
            if is_real:
                phase = phase.real
            scale = stretch ** -2 if i == 0 else 1.0
            H[5*i:5*i+5, 5*j:5*j+5] += scale * T * phase
    H = H + H.conj().T
    H[np.diag_indices(10 * nA)] += np.tile(ONSITE, 2 * nA)
    H[0, 0] += s_shift
    H[np.arange(5), np.arange(5)] += potential
    return H


def run_cell(N, m, half=0, reduce=True, **impurity):
    """Energy per cell, full sorted spectrum and gap over the mesh."""
    weights = Counter()
    for t in product(range(half, 2 * m, 2), repeat=3):
        key = t
        if reduce:   # axis permutations and time reversal
            key = min(tuple(sorted(t)),
                      tuple(sorted((-x) % (2 * m) for x in t)))
        weights[key] += 1
    filled = 16 * N**3
    energy, spectrum, top, bottom = 0.0, [], -np.inf, np.inf
    for t, w in weights.items():
        lev = np.linalg.eigvalsh(supercell_matrix(N, t, m, **impurity))
        energy += 2 * w * lev[:filled].sum() / m**3
        spectrum.append(np.repeat(lev, w))
        top, bottom = max(top, lev[filled-1]), min(bottom, lev[filled])
    return energy, np.sort(np.concatenate(spectrum)), bottom - top


def bloch_matrices(kpts):
    """Two-atom primitive cell; kpts in units of 2 pi / a."""
    H = np.zeros((len(kpts), 10, 10), dtype=complex)
    for bond, T in zip(BONDS, HOPS):
        H[:, :5, 5:] += np.exp(0.5j*np.pi*(kpts @ bond))[:, None, None] * T
    H = H + H.conj().transpose(0, 2, 1)
    H[:, np.arange(10), np.arange(10)] += np.tile(ONSITE, 2)
    return H


def primitive_points(M, half=0):
    grid = (np.array(list(product(range(M), repeat=3))) + half / 2) / M
    cosets = np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1]])
    return (grid[:, None, :] + cosets[None, :, :]).reshape(-1, 3)


def primitive_host(M, half=0):
    """Energy per atom, n_s, sorted spectrum and gap from the Bloch matrix."""
    lev, vec = np.linalg.eigh(bloch_matrices(primitive_points(M, half)))
    energy = lev[:, :4].sum(axis=1).mean()
    weight = np.abs(vec[:, 0, :4])**2 + np.abs(vec[:, 5, :4])**2
    n_s = weight.sum(axis=1).mean()
    return energy, n_s, np.sort(lev.ravel()), lev[:, 4].min()-lev[:, 3].max()


# Host: complete spectra of real supercells against the primitive cell
prim = {(M, h): primitive_host(M, h) for M in (4, 6) for h in (0, 1)}
host = {}
worst = 0.0
for N, m, h in [(2, 2, 0), (2, 2, 1), (2, 3, 0), (2, 3, 1),
                (3, 2, 0), (3, 2, 1)]:
    host[N, m, h] = run_cell(N, m, h)
    folded = prim[m * N, h]
    assert len(host[N, m, h][1]) == len(folded[2])
    deviation = np.abs(host[N, m, h][1] - folded[2]).max()
    worst = max(worst, deviation)
    assert deviation < 1e-9
e4, e6 = prim[4, 0][0], prim[6, 0][0]
n4, n6 = prim[4, 0][1], prim[6, 0][1]
e12 = primitive_host(12)[0]
e16, n16, _, gap = primitive_host(16)
assert gap > 0
assert abs(e4 - e6) > 1e-6
assert abs(e12 - e16) < 0.1 * abs(e6 - e4)
mp64 = host[2, 3, 0][0] / 64      # odd standard mesh contains Gamma
mp216 = host[3, 2, 1][0] / 216    # even standard mesh is half shifted
assert abs(mp64 - mp216) > 1e-8
scaled_error = host[3, 2, 0][0] - 216 / 64 * host[2, 2, 0][0]
assert abs(scaled_error - 216 * (e6 - e4)) < 1e-7

# Weak impurity: slope depends on M = m*N, not on the cell size itself
u = 0.005
slopes = {}
for N, m in [(1, 4), (2, 2), (1, 6), (2, 3)]:
    plus = run_cell(N, m, s_shift=u)[0]
    minus = run_cell(N, m, s_shift=-u)[0]
    slopes[N, m] = (plus - minus) / (2 * u)
    assert abs(slopes[N, m] - prim[N * m, 0][1]) < 1e-6
assert abs(n4 - n6) > 5e-6

# Finite impurity
s_drop = -1.0
host[2, 4, 0] = run_cell(2, 4)
D, gaps = {}, []
for N, m in [(2, 2), (2, 3), (2, 4), (3, 2)]:
    result = run_cell(N, m, s_shift=s_drop)
    D[N, m] = result[0] - host[N, m, 0][0]
    gaps.append(result[2])
assert min(gaps) > 0
full = run_cell(2, 3, reduce=False, s_shift=s_drop)[0]
assert abs(full - host[2, 3, 0][0] - D[2, 3]) < 1e-8
total_change = D[3, 2] - D[2, 2]
sampling_part = D[2, 3] - D[2, 2]
image_part = D[3, 2] - D[2, 3]

# Rough tests of neglected effects: stretch weakens only the impurity's four
# hoppings (no atom moves); the charging energy holds the excess charge frozen
stretch = 1.02
D_long = {m: run_cell(2, m, s_shift=s_drop, stretch=stretch)[0]
          - host[2, m, 0][0] for m in (2, 3)}
dv = 0.01
excess = {}
for m in (2, 3):
    up = run_cell(2, m, s_shift=s_drop, potential=dv)[0]
    down = run_cell(2, m, s_shift=s_drop, potential=-dv)[0]
    excess[m] = (up - down) / (2 * dv) - 4
U_rough = 8.0
charging = {m: 0.5 * U_rough * excess[m]**2 for m in (2, 3)}

so_split = 0.04
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
H_so = np.zeros((20, 20), dtype=complex)
for axis in range(3):
    i, j = (axis + 1) % 3, (axis + 2) % 3
    L_axis = np.zeros((10, 10), dtype=complex)
    for start in (1, 6):
        L_axis[start + i, start + j] = -1j
        L_axis[start + j, start + i] = 1j
    H_so += so_split / 3 * np.kron(L_axis, pauli[axis])


def spin_orbit_levels(kpts):
    return np.linalg.eigvalsh(
        np.kron(bloch_matrices(kpts), np.eye(2)[None]) + H_so)


gamma = spin_orbit_levels(np.zeros((1, 3)))[0]
assert abs(gamma[7] - gamma[3] - so_split) < 1e-9
e_so = {M: spin_orbit_levels(primitive_points(M))[:, :8].sum(axis=1).mean()/2
        for M in (4, 6)}
kT = k_boltzmann * 300 / e_charge

print("INPUTS (round, rough silicon regime)")
print(f"lattice constant a = {a_nm:.2f} nm")
print(f"levels s, p, s* = {E_s:.1f}, {E_p:.1f}, {E_x:.1f} eV")
print(f"hoppings ss, sp, s*p = {V_ss:.1f}, {V_sp:.1f}, {V_xp:.1f} eV")
print(f"hoppings pp sigma, pp pi = {V_pps:.1f}, {V_ppp:.1f} eV")
print(f"impurity s-level shift = {s_drop:.1f} eV")
print(f"host gap on M=16 mesh = {gap:.3f} eV")
print("FOLDED MESHES")
for N, m in [(2, 2), (2, 3), (3, 2)]:
    M = N * m
    print(f"{8*N**3} atoms, m={m}: M={M}, primitive points "
          f"{len(primitive_points(M))}")
    print(f"  cell edge {N*a_nm:.2f} nm, crystal edge {M*a_nm:.2f} nm, "
          f"k step {2*np.pi/(M*a_nm):.3f} nm^-1")
print(f"largest spectrum mismatch = {worst:.1e} eV")
print("HOST BAND ENERGY PER ATOM, Gamma-centred")
print(f"64 atoms, m=2: {host[2,2,0][0]/64:.7f} eV")
print(f"64 atoms, m=3: {host[2,3,0][0]/64:.7f} eV")
print(f"216 atoms, m=2: {host[3,2,0][0]/216:.7f} eV")
print(f"M=16 reference: {e16:.7f} eV")
print(f"error at M=4: {1e3*(e4-e16):.4f} meV")
print(f"error at M=6: {1e3*(e6-e16):.4f} meV")
print(f"M=12 minus M=16: {1e3*(e12-e16):.5f} meV")
print(f"scaled 64-atom reference error, 216 atoms: {1e3*scaled_error:.2f} meV")
print("STANDARD MONKHORST-PACK TRAP, both M=6")
print(f"64 atoms, 3x3x3 (Gamma): {mp64:.7f} eV/atom")
print(f"216 atoms, 2x2x2 (shifted): {mp216:.7f} eV/atom")
print(f"difference, 216 minus 64: {1e3*(mp216-mp64):.4f} meV/atom")
print("WEAK IMPURITY: slope dD/du, electrons")
print(f"host n_s at M=4, 6, 16: {n4:.6f}, {n6:.6f}, {n16:.6f}")
print(f"M=4: 8 atoms {slopes[1,4]:.6f}, 64 atoms {slopes[2,2]:.6f}")
print(f"M=6: 8 atoms {slopes[1,6]:.6f}, 64 atoms {slopes[2,3]:.6f}")
print("FINITE IMPURITY: energy D")
for (N, m), value in D.items():
    print(f"{8*N**3} atoms, m={m}: {value:.6f} eV")
print(f"total change at fixed m=2: {1e3*total_change:.3f} meV")
print(f"sampling part (64 atoms, m=2 to 3): {1e3*sampling_part:.3f} meV")
print(f"image part (M=6, 64 to 216 atoms): {1e3*image_part:.3f} meV")
print(f"linear estimate of sampling part: {1e3*s_drop*(n6-n4):.3f} meV")
print(f"smallest gap with impurity: {min(gaps):.3f} eV")
print("ROUGH TESTS OF NEGLECTED EFFECTS")
print(f"2% stretch in impurity hoppings only (no relaxation), change of D: {D_long[3]-D[2,3]:.4f} eV")
print(f"  sampling part then: {1e3*(D_long[3]-D_long[2]):.3f} meV")
print(f"impurity excess electrons, m=2, 3: {excess[2]:.5f}, {excess[3]:.5f}")
print(f"charging energy at frozen charge (rough U={U_rough:.0f} eV), m=3: "
      f"{1e3*charging[3]:.2f} meV")
print(f"  its change from m=2 to 3: {1e3*(charging[3]-charging[2]):.3f} meV")
print(f"host e(6)-e(4), no spin-orbit: {1e3*(e6-e4):.5f} meV/atom")
print(f"  with {so_split:.2f} eV splitting: {1e3*(e_so[6]-e_so[4]):.5f} meV/atom")
print(f"thermal factor exp(-gap/2kT), 300 K: {np.exp(-gap/(2*kT)):.1e}")
print("all assertions hold")
```

It prints:

```
INPUTS (round, rough silicon regime)
lattice constant a = 0.54 nm
levels s, p, s* = -4.0, 2.0, 6.5 eV
hoppings ss, sp, s*p = -2.0, 2.5, 2.4 eV
hoppings pp sigma, pp pi = 2.7, -0.7 eV
impurity s-level shift = -1.0 eV
host gap on M=16 mesh = 0.916 eV
FOLDED MESHES
64 atoms, m=2: M=4, primitive points 256
  cell edge 1.08 nm, crystal edge 2.16 nm, k step 2.909 nm^-1
64 atoms, m=3: M=6, primitive points 864
  cell edge 1.08 nm, crystal edge 3.24 nm, k step 1.939 nm^-1
216 atoms, m=2: M=6, primitive points 864
  cell edge 1.62 nm, crystal edge 3.24 nm, k step 1.939 nm^-1
largest spectrum mismatch = 1.7e-13 eV
HOST BAND ENERGY PER ATOM, Gamma-centred
64 atoms, m=2: -19.3232505 eV
64 atoms, m=3: -19.3234018 eV
216 atoms, m=2: -19.3234018 eV
M=16 reference: -19.3234044 eV
error at M=4: 0.1538 meV
error at M=6: 0.0025 meV
M=12 minus M=16: 0.00000 meV
scaled 64-atom reference error, 216 atoms: -32.68 meV
STANDARD MONKHORST-PACK TRAP, both M=6
64 atoms, 3x3x3 (Gamma): -19.3234018 eV/atom
216 atoms, 2x2x2 (shifted): -19.3234038 eV/atom
difference, 216 minus 64: -0.0020 meV/atom
WEAK IMPURITY: slope dD/du, electrons
host n_s at M=4, 6, 16: 1.234796, 1.234857, 1.234859
M=4: 8 atoms 1.234796, 64 atoms 1.234796
M=6: 8 atoms 1.234857, 64 atoms 1.234857
FINITE IMPURITY: energy D
64 atoms, m=2: -1.275807 eV
64 atoms, m=3: -1.275883 eV
64 atoms, m=4: -1.275886 eV
216 atoms, m=2: -1.275883 eV
total change at fixed m=2: -0.076 meV
sampling part (64 atoms, m=2 to 3): -0.076 meV
image part (M=6, 64 to 216 atoms): -0.000 meV
linear estimate of sampling part: -0.061 meV
smallest gap with impurity: 0.908 eV
ROUGH TESTS OF NEGLECTED EFFECTS
2% stretch in impurity hoppings only (no relaxation), change of D: 1.5494 eV
  sampling part then: -0.110 meV
impurity excess electrons, m=2, 3: 0.06960, 0.06962
charging energy at frozen charge (rough U=8 eV), m=3: 19.39 meV
  its change from m=2 to 3: 0.011 meV
host e(6)-e(4), no spin-orbit: -0.15131 meV/atom
  with 0.04 eV splitting: -0.15130 meV/atom
thermal factor exp(-gap/2kT), 300 K: 2.0e-08
all assertions hold
```
